# Low-temperature heat conductance across a line boundary in a two-dimensional sheet: a program that tests the result

```python
"""Heat conductance per length of a line boundary in a two-dimensional sheet.

Result under test, for one isotropic branch omega = A q**p and a flux-averaged
transmission tau that does not depend on frequency:
  G = tau kB/(2 pi^2) A**(-1/p) (kB T/hbar)**(1+1/p) Gamma(3+1/p) zeta(2+1/p)
so flexural waves (p=2) give T**1.5 and linear waves (p=1) give T**2.
G: W/(m K); T: temperature; q: wave number; omega: angular frequency.
alpha = sqrt(kappa/rho): flexural coefficient; kappa: bending rigidity;
rho: mass per area; young: two-dimensional stretching modulus.
All internal quantities are in SI units.
"""
import numpy as np
from scipy.constants import hbar, k as kB, e as charge, atomic_mass
from scipy.special import gamma, zeta
from scipy.integrate import quad

# Rough typical values for an hBN monolayer, and chosen model values
lattice = 0.25e-9
cell_mass = 24.8 * atomic_mass
kappa = 1.0 * charge
young = 280.0
poisson = 0.2
tau = 0.5
strain = 1e-4
soft_length = 10e-9
thickness = 0.33e-9
temperatures = (2.0, 5.0, 10.0)

cell_area = np.sqrt(3) / 2 * lattice**2
rho = cell_mass / cell_area
alpha = np.sqrt(kappa / rho)
c_long = np.sqrt(young / ((1 - poisson**2) * rho))
c_trans = np.sqrt(young / (2 * (1 + poisson) * rho))


def closed_form(T, A, p, transmission=1.0):
    s = 2 + 1 / p
    return (transmission * kB / (2 * np.pi**2) * A**(-1 / p)
            * (kB * T / hbar)**(1 + 1 / p) * gamma(s + 1) * zeta(s))


def thermal_q(T):
    return np.sqrt(kB * T / (hbar * alpha))


def mode_heat(x):
    """Heat capacity of one mode divided by kB, x = hbar omega/(kB T)."""
    return (x / 2 / np.sinh(x / 2))**2


def bose(omega, T):
    return 1 / np.expm1(hbar * omega / (kB * T))


def strip_sum(dispersion, T, q_max, transmission=None, n=600):
    """Flux definition summed over qx > 0 and all qy of a periodic strip."""
    dq = q_max / n
    qy = dq * np.arange(-n, n + 1)[:, None]
    edges = dq * np.arange(n + 1)[None, :]
    qx = edges[:, :-1] + dq / 2
    omega = dispersion(np.hypot(qx, qy))
    d_omega = np.diff(dispersion(np.hypot(edges, qy)), axis=1)
    dT = 1e-3 * T
    dn_dT = (bose(omega, T + dT) - bose(omega, T - dT)) / (2 * dT)
    t = 1.0 if transmission is None else transmission(qx, qy, omega)
    return np.sum(hbar * omega * dn_dT * t * d_omega) * dq / (4 * np.pi**2)


nodes, weights = np.polynomial.legendre.leggauss(400)


def channel_integral(q_of_omega, T, transmission=lambda q: 1.0):
    """Frequency integral over channels, with x = y**2 for smoothness."""
    y = 3.5 * (nodes + 1)
    x = y**2
    q = q_of_omega(x * kB * T / hbar)
    f = mode_heat(x) * q * transmission(q) * 2 * y
    return kB * kB * T / hbar / (2 * np.pi**2) * 3.5 * np.sum(weights * f)


def local_exponent(G, T):
    r = 1.01
    return np.log(G(T * r) / G(T / r)) / (2 * np.log(r))


def flexural(q):
    return alpha * q**2


def q_flexural(omega):
    return np.sqrt(omega / alpha)


def q_tension(omega, sigma):
    s2 = sigma / rho
    return np.sqrt(2 * omega**2 / (s2 + np.sqrt(s2**2 + 4 * alpha**2 * omega**2)))


# Bose integrals against direct quadrature
for s in (2.5, 3.0):
    numeric = quad(lambda x: x**(s - 2) * mode_heat(x), 0, 80, limit=200)[0]
    assert abs(numeric / (gamma(s + 1) * zeta(s)) - 1) < 1e-7

# Flux definition on one fixed wave-number grid for both temperatures
qmax_flex = np.sqrt(35) * thermal_q(10.0)
qmax_lin = 35 * kB * 10.0 / (hbar * c_trans)
flex_sum = [strip_sum(flexural, T, qmax_flex) for T in (5.0, 10.0)]
lin_sum = [strip_sum(lambda q: c_trans * q, T, qmax_lin) for T in (5.0, 10.0)]
for i, T in enumerate((5.0, 10.0)):
    assert abs(flex_sum[i] / closed_form(T, alpha, 2) - 1) < 2e-3
    assert abs(lin_sum[i] / closed_form(T, c_trans, 1) - 1) < 2e-3
exponent_flex = np.log2(flex_sum[1] / flex_sum[0])
exponent_lin = np.log2(lin_sum[1] / lin_sum[0])
assert abs(exponent_flex - 1.5) < 3e-3 and abs(exponent_lin - 2) < 3e-3

# Angle-dependent transmission enters only through its flux average
average = quad(lambda th: 0.5 * np.cos(th)**3, -np.pi / 2, np.pi / 2)[0]
angled = strip_sum(flexural, 10.0, qmax_flex,
                   lambda qx, qy, w: qx**2 / (qx**2 + qy**2))
assert abs(angled / closed_form(10.0, alpha, 2, average) - 1) < 3e-3

# Far side with one linear branch: only |qy| < omega/c can pass
blocked = [strip_sum(flexural, T, qmax_flex,
                     lambda qx, qy, w: np.abs(qy) < w / c_trans)
           for T in (5.0, 10.0)]
exponent_blocked = np.log2(blocked[1] / blocked[0])
# Tolerances allow for the sharp cut on a finite qy grid
assert abs(blocked[1] / closed_form(10.0, c_trans, 1) - 1) < 0.02
assert abs(exponent_blocked - 2) < 0.04


def lattice_conductance(T, n=1600):
    """Bending model on a triangular lattice, summed over the whole zone."""
    phase = 2 * np.pi * (np.arange(n) + 0.5) / n
    p1, p2 = phase[:, None], phase[None, :]
    p3 = p2 - p1
    factor = 4 * alpha / (3 * lattice**2)
    omega = factor * (3 - np.cos(p1) - np.cos(p2) - np.cos(p3))
    vx = factor * lattice * (np.sin(p1) + 0.5 * np.sin(p2) - 0.5 * np.sin(p3))
    heat = kB * mode_heat(hbar * omega / (kB * T))
    return 0.5 * np.mean(np.abs(vx) * heat) / cell_area


lattice_G = {T: lattice_conductance(T) for T in (2.0, 4.0, 10.0)}
lattice_ratio = {T: g / closed_form(T, alpha, 2) for T, g in lattice_G.items()}
exponent_lattice = np.log2(lattice_G[4.0] / lattice_G[2.0])
assert abs(lattice_ratio[2.0] - 1) < 0.01
assert abs(exponent_lattice - 1.5) < 0.02

# Tension: quadrature against the flux definition, and the cold limit
sigma = young * strain / (1 - poisson)
T_sigma = hbar * sigma / (rho * alpha * kB)


def G_tension(T):
    return channel_integral(lambda w: q_tension(w, sigma), T)


direct = strip_sum(lambda q: np.sqrt(alpha**2 * q**4 + sigma / rho * q**2),
                   10.0, qmax_flex)
assert abs(direct / G_tension(10.0) - 1) < 3e-3
assert abs(local_exponent(G_tension, 1e-3 * T_sigma) - 2) < 0.01


# Joint soft in bending: slope jump = soft_length * curvature.
# The transmission is derived at normal incidence and, as a simplification,
# used for every angle; matching at each angle gives different exponents.
def joint_transmission(q):
    g = 1 + 4 / (q * soft_length)
    return g**2 / (1 + g**2)


def joint_matching(q):
    """Solve for reflected, left-decaying, transmitted, right-decaying waves."""
    z = q * soft_length
    matrix = np.array([[1, 1, -1, -1],
                       [-1, 1, 1, -1],
                       [1j, 1, 1j, 1],
                       [1j, -1, 1j + z, -1 - z]])
    r, _, t, _ = np.linalg.solve(matrix, np.array([-1, 1, 1j, 1j]))
    return abs(r)**2, abs(t)**2


for z in (0.01, 0.3, 2.0, 15.0, 1e4):
    reflected, passed = joint_matching(z / soft_length)
    assert abs(reflected + passed - 1) < 1e-9
    assert abs(passed - joint_transmission(z / soft_length)) < 1e-9


def G_joint(T):
    return channel_integral(q_flexural, T, joint_transmission)


assert abs(local_exponent(G_joint, 1e-5) - 1.5) < 0.01
assert abs(local_exponent(G_joint, 1e7) - 1.5) < 0.01  # formal limit only
assert local_exponent(G_joint, 10.0) < 1.5


# Classical thermal ripples: coefficient of the lowest-order stiffening.
# Equipartition overestimates the thermal part at the thermal wave number,
# where the mode energy is comparable to the thermal energy.
# Zero-point ripples are left out, though their stiffening is not smaller.
def ripple_angle(k, n=8000):
    phi = 2 * np.pi * (np.arange(n) + 0.5) / n
    return 2 * np.pi * np.mean(np.sin(phi)**4 / (1 + k*k + 2*k*np.cos(phi))**2)


u, wu = np.polynomial.legendre.leggauss(40)
u, wu = (u + 1) / 2, wu / 2
ripple = sum(w * (k * ripple_angle(k) + ripple_angle(1 / k) / k**3)
             for k, w in zip(u, wu)) / (4 * np.pi**2)
assert abs(ripple / (3 / (16 * np.pi)) - 1) < 1e-4


def ripple_ratio(T):
    sigma_ripple = ripple * young * kB * T / kappa
    return (channel_integral(lambda w: q_tension(w, sigma_ripple), T)
            / closed_form(T, alpha, 2))


assert abs(ripple_ratio(2.0) - ripple_ratio(10.0)) < 1e-6
stiffening = ripple * young * kB * 10.0 / (kappa**2 * thermal_q(10.0)**2)


# Worked example
def G_flex(T):
    return closed_form(T, alpha, 2, tau)


def G_plane(T):
    return closed_form(T, c_long, 1, tau) + closed_form(T, c_trans, 1, tau)


def G_total(T):
    return G_flex(T) + G_plane(T)


for T in temperatures:
    weighted = (1.5 * G_flex(T) + 2 * G_plane(T)) / G_total(T)
    assert abs(local_exponent(G_total, T) - weighted) < 1e-4
T_cross = 10.0 * (G_flex(10.0) / G_plane(10.0))**2
assert abs(G_flex(T_cross) / G_plane(T_cross) - 1) < 1e-9

print(f"lattice constant {lattice*1e9:.2f} nm, cell mass {cell_mass/atomic_mass:.1f} u")
print(f"bending rigidity {kappa/charge:.1f} eV, stretching modulus {young:.0f} N/m")
print(f"Poisson ratio {poisson:.1f}, transmission {tau:.1f}")
print(f"mass per area {rho:.3e} kg/m^2")
print(f"flexural coefficient alpha {alpha:.3e} m^2/s")
print(f"speeds: longitudinal {c_long/1e3:.2f}, transverse {c_trans/1e3:.2f} km/s")
print(f"Bose integrals: flexural {gamma(3.5)*zeta(2.5):.4f}, linear {gamma(4)*zeta(3):.4f}")
print(f"thermal frequency kB T/hbar at 10 K {kB*10/hbar:.4e} rad/s")
for T in temperatures:
    print(f"T = {T:.0f} K: thermal flexural q {thermal_q(T)*1e-9:.3f} 1/nm, "
          f"wavelength {2*np.pi/thermal_q(T)*1e9:.2f} nm")
    print(f"  G flexural {G_flex(T)*1e3:.4f}, in-plane {G_plane(T)*1e3:.4f} nW/(um K)")
    print(f"  G total {G_total(T)*1e3:.4f} nW/(um K), "
          f"local exponent {local_exponent(G_total, T):.3f}")
print(f"nominal thickness {thickness*1e9:.2f} nm")
print(f"G total at 10 K per area {G_total(10.0)/thickness*1e-6:.2f} MW/(m^2 K)")
print(f"formal crossing of flexural and in-plane parts {T_cross:.0f} K")
print(f"exponents from flux sums, 5 to 10 K: flexural {exponent_flex:.4f}, "
      f"linear {exponent_lin:.4f}")
print(f"flux average of cos^2 transmission {average:.4f}")
print(f"blocked flexural source: exponent {exponent_blocked:.3f}")
print(f"  G at 10 K, all permitted waves passing {blocked[1]*1e3:.4f} nW/(um K)")
print(f"  same source, full transmission {closed_form(10.0, alpha, 2)*1e3:.4f} nW/(um K)")
print(f"strain {strain:.0e}: tension {sigma:.4f} N/m, T_sigma {T_sigma:.3f} K")
for T in (2.0, 10.0):
    print(f"  T = {T:.0f} K: flexural G with/without tension "
          f"{G_tension(T)/closed_form(T, alpha, 2):.4f}, "
          f"exponent {local_exponent(G_tension, T):.3f}")
print(f"  exponent at T_sigma/1000: {local_exponent(G_tension, T_sigma/1000):.4f}")
print(f"lattice/continuum flexural G: 2 K {lattice_ratio[2.0]:.4f}, "
      f"10 K {lattice_ratio[10.0]:.4f}")
print(f"lattice exponent, 2 to 4 K {exponent_lattice:.4f}")
print(f"ripple coefficient {ripple:.5f}, 3/(16 pi) = {3/(16*np.pi):.5f}")
print(f"classical ripple stiffening of kappa, no zero-point part, at thermal q {100*stiffening:.2f} percent")
print(f"flexural G with/without classical ripples: 2 K {ripple_ratio(2.0):.4f}, "
      f"10 K {ripple_ratio(10.0):.4f}")
print(f"soft joint, normal-incidence transmission used at all angles, length {soft_length*1e9:.0f} nm")
for T in (2.0, 10.0):
    print(f"  T = {T:.0f} K: transmission at thermal q "
          f"{joint_transmission(thermal_q(T)):.3f}, "
          f"flexural exponent {local_exponent(G_joint, T):.3f}")
print("tests ok")
```

Printed output:

```
lattice constant 0.25 nm, cell mass 24.8 u
bending rigidity 1.0 eV, stretching modulus 280 N/m
Poisson ratio 0.2, transmission 0.5
mass per area 7.608e-07 kg/m^2
flexural coefficient alpha 4.589e-07 m^2/s
speeds: longitudinal 19.58, transverse 12.38 km/s
Bose integrals: flexural 4.4582, linear 7.2123
thermal frequency kB T/hbar at 10 K 1.3092e+12 rad/s
T = 2 K: thermal flexural q 0.755 1/nm, wavelength 8.32 nm
  G flexural 0.3084, in-plane 0.0228 nW/(um K)
  G total 0.3312 nW/(um K), local exponent 1.534
T = 5 K: thermal flexural q 1.194 1/nm, wavelength 5.26 nm
  G flexural 1.2190, in-plane 0.1425 nW/(um K)
  G total 1.3615 nW/(um K), local exponent 1.552
T = 10 K: thermal flexural q 1.689 1/nm, wavelength 3.72 nm
  G flexural 3.4478, in-plane 0.5699 nW/(um K)
  G total 4.0177 nW/(um K), local exponent 1.571
nominal thickness 0.33 nm
G total at 10 K per area 12.17 MW/(m^2 K)
formal crossing of flexural and in-plane parts 366 K
exponents from flux sums, 5 to 10 K: flexural 1.5000, linear 1.9998
flux average of cos^2 transmission 0.6667
blocked flexural source: exponent 1.998
  G at 10 K, all permitted waves passing 0.6986 nW/(um K)
  same source, full transmission 6.8956 nW/(um K)
strain 1e-04: tension 0.0350 N/m, T_sigma 0.766 K
  T = 2 K: flexural G with/without tension 0.9418, exponent 1.554
  T = 10 K: flexural G with/without tension 0.9866, exponent 1.513
  exponent at T_sigma/1000: 2.0000
lattice/continuum flexural G: 2 K 1.0033, 10 K 1.0176
lattice exponent, 2 to 4 K 1.5049
ripple coefficient 0.05968, 3/(16 pi) = 0.05968
classical ripple stiffening of kappa, no zero-point part, at thermal q 3.15 percent
flexural G with/without classical ripples: 2 K 0.9943, 10 K 0.9943
soft joint, normal-incidence transmission used at all angles, length 10 nm
  T = 2 K: transmission at thermal q 0.701, flexural exponent 1.411
  T = 10 K: transmission at thermal q 0.605, flexural exponent 1.441
tests ok
```
